# SIMS arsenic peaks and the potential step at a silicide contact: a numerical check

```python
# Result under test: if the silicide screens as an ideal metal plane, ionized
# arsenic near its interface with n-silicon lowers the
# outer conduction band by  step = (4 pi / kappa) * integral x f(x) N(x) dx
# (atomic units), where x > 0 is depth in silicon, N the total arsenic density,
# f its ionized fraction and kappa the relative permittivity.  SIMS sees only N.
# Program units: nm, eV, densities in nm^-3, areal densities in nm^-2.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import linprog
from scipy.special import erfinv

# ---- rough parameters of a NiSi / n-Si contact
temperature = 300.0
kT = sc.k * temperature / sc.e
kappa = 11.7
barrier0 = 0.65
gap = 1.12
n_sub = 1e17 * 1e-21
n_band = 2.8e19 * 1e-21
dose = 5e13 * 1e-14
width = 1.0
blur = 2.0
donor_binding = 0.054
coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9     # e^2/(4 pi eps0), eV nm
G = 4 * np.pi * coulomb / kappa
xi = kT * np.log(n_band / n_sub)                      # bulk E_C - E_F


def total_arsenic(x):
    return dose / (width * np.sqrt(2 * np.pi)) * np.exp(-x**2 / (2 * width**2))


# ---- four ionized fractions for one and the same total profile
f_high, f_low = 0.8, 0.2
cut_near = width * np.sqrt(2) * erfinv(f_high)
cut_far = width * np.sqrt(2) * erfinv(1 - f_high)
fractions = {
    "none": lambda x: 0.0 * x,
    "A": lambda x: f_high + 0.0 * x,
    "B": lambda x: f_low + 0.0 * x,
    "C": lambda x: (x < cut_near) * 1.0,
    "D": lambda x: (x > cut_far) * 1.0,
}
full_step = G * dose * width / np.sqrt(2 * np.pi)
step = {
    "none": 0.0,
    "A": f_high * full_step,
    "B": f_low * full_step,
    "C": full_step * (1 - np.exp(-cut_near**2 / (2 * width**2))),
    "D": full_step * np.exp(-cut_far**2 / (2 * width**2)),
}


# ---- nonlinear Poisson equation with mobile electrons, finite volumes
def make_mesh(cells, scale=5.0, depth=400.0):
    return scale * np.sinh(np.arcsinh(depth / scale) * np.linspace(0, 1, cells + 1))


def solve_band(x, ions, barrier):
    """Band edge above the bulk Fermi level, and semiconductor charge per area."""
    h = np.diff(x)
    w = np.zeros_like(x)
    w[:-1] += h / 2
    w[1:] += h / 2
    u = np.full_like(x, xi)
    u[0] = barrier
    for _ in range(400):
        n = n_sub * np.exp(-(u - xi) / kT)
        flux = np.append(np.diff(u) / h, 0.0)
        residual = np.diff(flux) - G * (w * (ions + n_sub - n))[1:]
        bands = np.zeros((3, len(h)))
        bands[0, 1:] = 1 / h[1:]
        bands[2, :-1] = 1 / h[1:]
        bands[1] = -1 / h - G * (w * n)[1:] / kT
        bands[1, :-1] -= 1 / h[1:]
        change = solve_banded((1, 1), bands, -residual)
        u[1:] += change
        if np.max(np.abs(change)) < 1e-9:
            break
    else:
        raise RuntimeError("Poisson iteration did not converge")
    n = n_sub * np.exp(-(u - xi) / kT)
    return u, np.sum(w * (ions + n_sub - n))


def capacitance_barrier(x, ions):
    """Barrier from the straight line of 1/C^2 against reverse bias."""
    biases = np.array([0.5, 0.8, 1.1, 1.4])
    dv = 0.01
    w2 = []
    for v in biases:
        q_plus = solve_band(x, ions, barrier0 + v + dv)[1]
        q_minus = solve_band(x, ions, barrier0 + v - dv)[1]
        w2.append((2 * dv / (G * (q_plus - q_minus)))**2)
    slope, offset = np.polyfit(biases, w2, 1)
    assert abs(slope * G * n_sub / 2 - 1) < 5e-3
    return offset / slope + xi + kT


x = make_mesh(4000)
band, charge, cv = {}, {}, {}
for name, fraction in fractions.items():
    ions = fraction(x) * total_arsenic(x)
    band[name], charge[name] = solve_band(x, ions, barrier0)
    cv[name] = capacitance_barrier(x, ions)
    # sharp cuts of C and D fall inside mesh cells, hence 1 meV and 2 meV
    equivalent = solve_band(x, 0 * x, barrier0 - step[name])[0]
    outside = x > 6 * width
    assert np.max(np.abs(band[name] - equivalent)[outside]) < 1e-3
    assert abs(barrier0 - cv[name] - step[name]) < 2e-3
x_coarse = make_mesh(2000)
cv_coarse = capacitance_barrier(x_coarse, f_high * total_arsenic(x_coarse))
mesh_shift = cv["A"] - cv_coarse
assert abs(mesh_shift) < 1e-3

# ---- least and greatest step for a given ionized dose, by linear programming
edges = np.linspace(0, 6 * width, 601)
mid = (edges[1:] + edges[:-1]) / 2
atoms = total_arsenic(mid) * np.diff(edges)
extremes = []
for sign in (1, -1):
    best = linprog(sign * mid * atoms, A_eq=[atoms], b_eq=[f_high * atoms.sum()],
                   bounds=(0, 1), method="highs")
    assert best.success
    extremes.append(sign * best.fun * G)
assert abs(extremes[0] - step["C"]) < 1e-3
assert abs(extremes[1] - step["D"]) < 1e-3

# ---- SIMS blur: apparent silicon-side moment when all arsenic is taken as ionized
grid = np.linspace(-25, 25, 5001)
spacing = grid[1] - grid[0]
kernel = np.exp(-grid**2 / (2 * blur**2))
kernel /= kernel.sum()


def silicon_side_step(profile):
    return G * trapezoid(np.maximum(grid, 0) * profile, dx=spacing)


sims = np.convolve(total_arsenic(grid), kernel, mode="same")
false_step = silicon_side_step(sims)
assert abs(false_step / (full_step * np.hypot(width, blur) / width) - 1) < 1e-3
for left, right in ((-0.5, 2.0), (-4.0, 0.5), (-3.0, -1.0)):
    box = ((grid > left) & (grid < right)) * 0.2
    blurred = np.convolve(box, kernel, mode="same")
    assert silicon_side_step(blurred) > silicon_side_step(box)


# ---- point ions with images: plane average, and spread for random positions
def pair(r, z, d):
    a, b = np.sqrt(r**2 + (z - d)**2), np.sqrt(r**2 + (z + d)**2)
    return 4 * z * d / (a * b * (a + b))


for z, d in ((5.0, 1.0), (0.5, 1.0)):
    mean = quad(lambda r: 2 * np.pi * r * pair(r, z, d), 0, np.inf)[0]
    assert abs(mean / (4 * np.pi * min(z, d)) - 1) < 1e-5
z_probe = 5.0
nodes, weights = np.polynomial.legendre.leggauss(40)
depths, weights = 2.25 * (nodes + 1), 2.25 * weights
variance = sum(
    wt * f_high * total_arsenic(d)
    * quad(lambda r: 2 * np.pi * r * pair(r, z_probe, d)**2, 0, np.inf)[0]
    for d, wt in zip(depths, weights))
spread = coulomb / kappa * np.sqrt(variance)
rng = np.random.default_rng(7)
ion_dose = f_high * dose / 2
radius, samples = 40.0, 3000
counts = rng.poisson(ion_dose * np.pi * radius**2, samples)
r_ion = radius * np.sqrt(rng.random(counts.sum()))
d_ion = np.minimum(np.abs(rng.normal(0, width, counts.sum())), 4.5)
sums = np.bincount(np.repeat(np.arange(samples), counts),
                   weights=pair(r_ion, z_probe, d_ion), minlength=samples)
spread_mc = coulomb / kappa * sums.std()
assert abs(spread_mc / spread - 1) < 0.08      # sampling error is near 2 percent

# ---- field penetration into a Thomas-Fermi metal, solved across the interface
tf_length = 0.05
h, n_metal, n_si = 0.005, 120, 1600
pos = (np.arange(n_metal + n_si + 1) - n_metal) * h
face = np.where(np.arange(n_metal + n_si) < n_metal, 1.0, kappa) / h
in_metal = np.where(pos < -h / 2, 1.0, 0.0)
in_metal[n_metal] = 0.5
source = 4 * np.pi * coulomb * f_high * total_arsenic(pos) * (1 - in_metal) * h
bands = np.zeros((3, n_metal + n_si))
bands[0, 1:] = face[1:]
bands[2, :-1] = face[1:]
bands[1] = -face - in_metal[1:] * h / tf_length**2
bands[1, :-1] -= face[1:]
shift = -solve_banded((1, 1), bands, source[1:])[-1]
penetration = shift - step["A"]
assert abs(shift / (step["A"] + 4 * np.pi * coulomb * ion_dose * tf_length) - 1) < 2e-3

# ---- perfect screening by gap states at a small depth: largest loss of step
gap_state_depth = 0.3
loss = G * quad(lambda s: f_high * total_arsenic(s) * min(s, gap_state_depth),
                0, 8, points=[gap_state_depth])[0]

# ---- current through the remaining spike, WKB exponent and thermal average
wave = np.sqrt(2 * sc.m_e * sc.e) / sc.hbar * 1e-9


def exponent(depth, potential, energies, mass):
    over = np.maximum(potential[None, :] - energies[:, None], 0)
    return 2 * wave * np.sqrt(mass) * trapezoid(np.sqrt(over), depth, axis=1)


ramp = np.linspace(0, 5, 20001)
numeric = exponent(ramp, 0.5 - 0.2 * ramp, np.array([0.1]), 0.19)[0]
assert abs(numeric / (4 / 3 * wave * np.sqrt(0.19) * 0.4**1.5 / 0.2) - 1) < 1e-4
energies = np.arange(xi + 0.001, 1.3, 0.001)


def current_barrier(name, mass, image):
    potential = band[name][1:] - image * coulomb / kappa / (4 * x[1:])
    through = np.exp(-exponent(x[1:], potential, energies, mass))
    return -kT * np.log(trapezoid(through * np.exp(-energies / kT), energies) / kT)


lowering = {}
for mass, image in ((0.19, 0), (0.92, 0), (0.19, 1), (0.92, 1)):
    reference = current_barrier("none", mass, image)
    for name in "AB":
        value = reference - current_barrier(name, mass, image)
        assert 0 < value < step[name] + 1e-3
        lowering[name, mass, image] = value
    assert lowering["A", mass, image] > lowering["B", mass, image]

# ---- are substitutional donors ionized in the layer, and is the bulk degenerate?
layer = x < 4 * width
donor_level = band["A"][layer] - donor_binding
neutral = np.max(1 / (1 + 0.5 * np.exp(donor_level / kT)))
assert neutral < 1e-3
degeneracy = np.exp(-xi / kT) / 2**1.5
assert barrier0 - xi < gap

# ---- printed numbers
print(f"temperature {temperature:.0f} K, kT {kT:.5f} eV")
print(f"silicon relative permittivity {kappa:.1f}")
print(f"barrier without arsenic {barrier0:.2f} eV")
print(f"substrate doping {n_sub*1e21:.1e} cm^-3")
print(f"conduction-band density of states {n_band*1e21:.1e} cm^-3")
print(f"bulk E_C - E_F {xi:.4f} eV")
print(f"total arsenic dose {dose*1e14:.1e} cm^-2, width s {width:.1f} nm")
print(f"true arsenic peak {total_arsenic(0.0)*1e21:.2e} cm^-3")
print(f"silicon-side arsenic dose {dose/2*1e14:.2e} cm^-2")
print(f"SIMS blur {blur:.1f} nm, blurred peak {sims.max()*1e21:.2e} cm^-3")
print(f"constant 4 pi e^2/kappa {G:.4f} eV nm")
print(f"step if all silicon-side arsenic ionized {full_step:.4f} eV")
print(f"false step read from blurred SIMS {false_step:.4f} eV")
print(f"ionized fraction on silicon side: A {f_high:.1f}, B {f_low:.1f}")
print(f"ionized dose: A, C, D {ion_dose*1e14:.2e} cm^-2")
print(f"ionized dose: B {f_low*dose/2*1e14:.2e} cm^-2")
print(f"C ionized only nearer than {cut_near:.3f} nm")
print(f"D ionized only deeper than {cut_far:.3f} nm")
for name in "ABCD":
    print(f"profile {name}: step {step[name]:.4f} eV, outer barrier "
          f"{barrier0-step[name]:.4f} eV, from capacitance {cv[name]:.4f} eV")
print(f"no arsenic: barrier from capacitance {cv['none']:.4f} eV")
print(f"step A in atomic units {step['A']*sc.e/sc.value('Hartree energy'):.6f} hartree")
print(f"mesh doubling shifts capacitance barrier A by {mesh_shift*1e3:.4f} meV")
for name in "AB":
    print(f"interface field {name} {G*charge[name]*10:.3f} MV/cm")
print(f"largest neutral fraction of isolated donors in layer A {neutral:.1e}")
for (name, mass, image), value in lowering.items():
    print(f"current-barrier lowering {name}, mass {mass:.2f} m_e, "
          f"image force {'on' if image else 'off'}: {value:.4f} eV")
print(f"random-ion rms potential at {z_probe:.0f} nm, A: {spread:.4f} eV")
print(f"same by random sampling: {spread_mc:.4f} eV")
print(f"silicide screening length {tf_length:.2f} nm adds to step A {penetration:.4f} eV")
print(f"gap-state screening at {gap_state_depth:.1f} nm removes at most {loss:.4f} eV from A")
print(f"bulk degeneracy correction to density {100*degeneracy:.3f} percent")
print(f"zero-bias band drop {barrier0-xi:.4f} eV, silicon gap {gap:.2f} eV")
print("done: every assertion held")
```

It prints:

```
temperature 300 K, kT 0.02585 eV
silicon relative permittivity 11.7
barrier without arsenic 0.65 eV
substrate doping 1.0e+17 cm^-3
conduction-band density of states 2.8e+19 cm^-3
bulk E_C - E_F 0.1457 eV
total arsenic dose 5.0e+13 cm^-2, width s 1.0 nm
true arsenic peak 1.99e+20 cm^-3
silicon-side arsenic dose 2.50e+13 cm^-2
SIMS blur 2.0 nm, blurred peak 8.92e+19 cm^-3
constant 4 pi e^2/kappa 1.5466 eV nm
step if all silicon-side arsenic ionized 0.3085 eV
false step read from blurred SIMS 0.6898 eV
ionized fraction on silicon side: A 0.8, B 0.2
ionized dose: A, C, D 2.00e+13 cm^-2
ionized dose: B 5.00e+12 cm^-2
C ionized only nearer than 1.282 nm
D ionized only deeper than 0.253 nm
profile A: step 0.2468 eV, outer barrier 0.4032 eV, from capacitance 0.4032 eV
profile B: step 0.0617 eV, outer barrier 0.5883 eV, from capacitance 0.5883 eV
profile C: step 0.1728 eV, outer barrier 0.4772 eV, from capacitance 0.4776 eV
profile D: step 0.2988 eV, outer barrier 0.3512 eV, from capacitance 0.3510 eV
no arsenic: barrier from capacitance 0.6500 eV
step A in atomic units 0.009070 hartree
mesh doubling shifts capacitance barrier A by -0.0023 meV
interface field A 3.178 MV/cm
interface field B 0.887 MV/cm
largest neutral fraction of isolated donors in layer A 9.6e-06
current-barrier lowering A, mass 0.19 m_e, image force off: 0.2008 eV
current-barrier lowering B, mass 0.19 m_e, image force off: 0.0484 eV
current-barrier lowering A, mass 0.92 m_e, image force off: 0.1619 eV
current-barrier lowering B, mass 0.92 m_e, image force off: 0.0376 eV
current-barrier lowering A, mass 0.19 m_e, image force on: 0.2084 eV
current-barrier lowering B, mass 0.19 m_e, image force on: 0.0549 eV
current-barrier lowering A, mass 0.92 m_e, image force on: 0.1896 eV
current-barrier lowering B, mass 0.92 m_e, image force on: 0.0543 eV
random-ion rms potential at 5 nm, A: 0.0285 eV
same by random sampling: 0.0289 eV
silicide screening length 0.05 nm adds to step A 0.1807 eV
gap-state screening at 0.3 nm removes at most 0.0818 eV from A
bulk degeneracy correction to density 0.126 percent
zero-bias band drop 0.5043 eV, silicon gap 1.12 eV
done: every assertion held
```
